# Why Wrinkles on an Asymmetric Foundation Can Double Their Period: verification in Python

```python
"""
Result under test: wrinkles of a plate on a foundation with quadratic response
become unstable to a mode of twice their period when the effective stiffness
    S(alpha) = 9/16 - alpha + c alpha^2 + O(alpha^3),
    c = 21 beta/16 + 19/72 - 41/25,
of that mode vanishes (cell that repeats every two wrinkles).

Scaled equation: w'''' + P w'' + w + quad w^2 + beta w^3 = 0
  x      position in units of ell = (B/K)^(1/4), B bending stiffness
  w      upward deflection in units of W = K/K2
  P      compressive force per width in units of sqrt(B K)
  alpha  coefficient of cos x in the primary wrinkle
  beta   K3 K / K2^2 for foundation pressure K w + K2 w^2 + K3 w^3
  quad   1 for the asymmetric foundation, 0 for the symmetric control case
  e      total end compression in units of (W/ell)^2
  kappa  stretching stiffness of the plate, P = kappa (e - mean(w'^2)/2)
"""
import numpy as np
from scipy import constants
from scipy.optimize import fsolve, brentq, minimize_scalar

BETA = 1.0 / 3.0
NH = 10                                  # harmonics kept in the primary wrinkle
NX = 64
x_one = 2 * np.pi * np.arange(NX) / NX
orders = np.arange(NH + 1)
cosines = np.cos(np.outer(x_one, orders))


def landau(beta, quad=1.0):
    return 0.75 * beta - 19.0 / 18.0 * quad**2


def primary(alpha, beta=BETA, quad=1.0):
    """Full periodic wrinkle with prescribed cos x coefficient."""
    def unpack(z):
        c = np.zeros(NH + 1)
        c[0], c[1], c[2:] = z[0], alpha, z[2:]
        return c, z[1]

    def residual(z):
        c, force = unpack(z)
        w = cosines @ c
        pressure = w + quad * w**2 + beta * w**3
        r = 2.0 * cosines.T @ pressure / NX
        r[0] /= 2.0
        r += (orders**4 - force * orders**2) * c
        r[1] /= alpha
        return r

    start = np.zeros(NH + 1)
    start[0] = -quad * alpha**2 / 2
    start[1] = 2 + landau(beta, quad) * alpha**2
    start[2] = -quad * alpha**2 / 18
    z = fsolve(residual, start, xtol=1e-13)
    assert np.max(np.abs(residual(z))) < 1e-9
    return unpack(z)


def tangent_harmonics(c, beta, quad):
    w = cosines @ c
    tangent = 1 + 2 * quad * w + 3 * beta * w**2
    return np.array([np.mean(tangent * np.cos(k * x_one)) for k in range(24)])


def lowest_bloch(alpha, offset, beta=BETA, quad=1.0):
    """Lowest eigenvalue of the second variation at one Bloch wavenumber."""
    c, force = primary(alpha, beta, quad)
    v = tangent_harmonics(c, beta, quad)
    m = np.arange(-NH, NH + 1)
    q = m + offset
    matrix = v[np.abs(m[:, None] - m[None, :])] + np.diag(q**4 - force * q**2)
    return np.linalg.eigvalsh(matrix)[0]


def half_mode_stiffness(alpha, parity, beta=BETA):
    """Stiffness of sin(x/2) (parity -1) or cos(x/2) (+1), others relaxed."""
    c, force = primary(alpha, beta)
    v = tangent_harmonics(c, beta, 1.0)
    n = np.arange(NH)
    q = n + 0.5
    matrix = v[np.abs(n[:, None] - n[None, :])]
    matrix = matrix + parity * v[n[:, None] + n[None, :] + 1]
    matrix = matrix + np.diag(q**4 - force * q**2)
    return 1.0 / np.linalg.inv(matrix)[0, 0]


def second_order_coefficient(beta):
    return 21 * beta / 16 + 19 / 72 - 41 / 25


# Expansions against full solutions, for two different foundations
small = 0.02
for beta_test in (BETA, 1.0):
    c, force = primary(small, beta_test)
    assert abs((force - 2) / small**2 - landau(beta_test)) < 0.005
    assert abs(c[0] / small**2 + 0.5) < 0.005
    assert abs(c[2] / small**2 + 1 / 18) < 0.002
    s_sin = half_mode_stiffness(small, -1, beta_test)
    s_cos = half_mode_stiffness(small, +1, beta_test)
    measured_c = ((s_sin + s_cos) / 2 - 9 / 16) / small**2
    measured_linear = (s_cos - s_sin) / (2 * small)
    assert abs(measured_c - second_order_coefficient(beta_test)) < 0.01
    assert abs(measured_linear - 1) < 0.005
    if beta_test == BETA:
        shown_c, shown_linear = measured_c, measured_linear

# Symmetric hardening foundation, beta = 1/3: at alpha = 1 the half mode is
# stiffer than for the flat plate at onset (this trend reverses at larger alpha)
symmetric_stiffness = lowest_bloch(1.0, 0.5, BETA, 0.0)
assert symmetric_stiffness > 9 / 16

# Doubling threshold: full, first order, second order, one-harmonic closure
alpha_c = brentq(lambda a: lowest_bloch(a, 0.5), 0.3, 0.6)
coef = second_order_coefficient(BETA)
alpha_first = 9 / 16
alpha_second = (1 - np.sqrt(1 - 4 * coef * 9 / 16)) / (2 * coef)


def closure_determinant(a):
    u = brentq(lambda y: y**3 + 1.5 * y * a**2 - 1, 0, 1)
    l11 = -3 / 16 + 0.75 * u**2 + 7 * a**2 / 16 - u * a
    l33 = 45 / 16 - 1.25 * u**2 - a**2 / 16
    return l11 * l33 - (u * a - a**2 / 4)**2


alpha_closure = brentq(closure_determinant, 0.3, 0.6)
assert abs(alpha_closure / alpha_c - 1) < 0.03
assert abs(alpha_second / alpha_c - 1) < 0.20   # truncated series, not small
assert abs(half_mode_stiffness(alpha_c, -1)) < 1e-6
cos_stiffness_c = half_mode_stiffness(alpha_c, +1)
assert cos_stiffness_c > 0.5                   # only the trough mode softens

# Longer periodic strips of n wrinkles: slow modulation comes before doubling.
# Ends free to slide vertically without tilting also allow offset 1/(2n), so
# there even a strip of two wrinkles modulates before it doubles.
modulation = {n: brentq(lambda a: lowest_bloch(a, 1 / n), 0.01, 0.45)
              for n in (4, 8, 20)}
modulation_formula = np.sqrt(2 / abs(landau(BETA))) / 20
assert abs(modulation[20] / modulation_formula - 1) < 0.03
assert max(modulation.values()) < alpha_c

# Example: aluminium sheet on soft polyurethane foam, rough typical values
E_sheet, nu_sheet, h = 70e9, 0.33, 0.2e-3
M_foam, H, plateau_strain, density = 0.1e6, 2e-3, 0.10, 2700.0
plane_modulus = E_sheet / (1 - nu_sheet**2)
B = plane_modulus * h**3 / 12
K = M_foam / H
W = plateau_strain * H
ell = (B / K)**0.25
force_unit = np.sqrt(B * K)
strain_unit = (W / ell)**2
kappa = plane_modulus * h * strain_unit / force_unit
assert abs(kappa / (12 * W**2 / h**2) - 1) < 1e-10

# Energy descent in a two-wrinkle cell at fixed total compression
x_two = 4 * np.pi * np.arange(NX) / NX
q_two = np.arange(NX // 2 + 1) / 2.0


def shortening(wh):
    return np.sum(q_two**2 * np.abs(wh)**2) / NX**2


def energy(w, e):
    wh = np.fft.rfft(w)
    bending = np.sum(q_two**4 * np.abs(wh)**2) / NX**2
    foundation = np.mean(w**2 / 2 + w**3 / 3 + BETA * w**4 / 4)
    return bending + foundation + kappa / 2 * (e - shortening(wh))**2


def descend(w, e, steps=6000):
    wh = np.fft.rfft(w)
    for _ in range(steps):
        w = np.fft.irfft(wh, NX)
        force = kappa * (e - shortening(wh))
        gradient = (q_two**4 - force * q_two**2) * wh
        gradient = gradient + np.fft.rfft(w + w**2 + BETA * w**3)
        change = 0.4 * gradient / (1 + q_two**4)
        wh = wh - change
        if np.max(np.abs(change)) < 1e-10:
            break
    return np.fft.irfft(wh, NX)


def half_amplitude(w):
    return 2 * abs(np.fft.rfft(w)[1]) / NX


def primary_on_cell(alpha):
    c, force = primary(alpha)
    w = np.cos(np.outer(x_two, orders)) @ c
    return w, shortening(np.fft.rfft(w)) + force / kappa, force


seed = 0.01 * np.sin(x_two / 2)
w_low, e_low, _ = primary_on_cell(0.42)
w_high, e_high, _ = primary_on_cell(0.55)
w_crit, e_crit, P_crit = primary_on_cell(alpha_c)
assert 2 / kappa < e_low < e_crit < e_high
end_low = descend(w_low + seed, e_low)
end_high = descend(w_high + seed, e_high)
assert half_amplitude(end_low) < 1e-3
assert half_amplitude(end_high) > 0.05
energy_drop = energy(w_high, e_high) - energy(end_high, e_high)
assert energy_drop > 0

# Follow the doubled state as compression is lowered
branch = []
state = end_high
for ratio in (1.02, 0.98, 0.96, 0.94, 0.92, 0.90, 0.88):
    state = descend(state, ratio * e_crit)
    branch.append((ratio, half_amplitude(state)))
    if branch[-1][1] < 0.01:
        break

# Linear stiffness of a foam layer of finite thickness (Poisson ratio zero)
gauss_x, gauss_w = np.polynomial.legendre.leggauss(16)
z = (gauss_x + 1) / 2
root_weight = np.sqrt(gauss_w / 2)


def layer_stiffness(s):
    """Stiffness relative to K; s = wavenumber times layer thickness."""
    i = np.arange(1, 7)
    b = z[:, None]**i - z[:, None]**(i + 1)
    db = i * z[:, None]**(i - 1) - (i + 1) * z[:, None]**i
    zero = np.zeros_like(b)
    rows = np.vstack([np.hstack([db, zero]), np.hstack([zero, s * b]),
                      np.hstack([-s * b, db]) / np.sqrt(2)])
    base = np.concatenate([np.ones_like(z), 0 * z, -s * z / np.sqrt(2)])
    weight = np.tile(root_weight, 3)
    rows, base = rows * weight[:, None], base * weight
    best = np.linalg.lstsq(rows, -base, rcond=None)[0]
    return np.sum((base + rows @ best)**2)


assert abs(layer_stiffness(0.1) - (1 + 0.1**2 / 8)) < 5e-5
thin = H / ell
onset = minimize_scalar(lambda q: q**2 + layer_stiffness(q * thin) / q**2,
                        bounds=(0.6, 1.5), method="bounded")
q_half = onset.x / 2
layer_gap = q_half**4 + layer_stiffness(q_half * thin) - onset.fun * q_half**2

# Sizes of neglected effects at the doubling threshold
c_crit, _ = primary(alpha_c)
curvature = np.max(np.abs(cosines @ (orders**2 * c_crit))) * W / ell**2
membrane_stress = P_crit * force_unit / h
bending_stress = plane_modulus * h / 2 * curvature
amplitude = alpha_c * W


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("beta", BETA)
show("Landau coefficient Gamma", landau(BETA))
show("coefficient c, formula", coef, "", 5)
show("coefficient c, full solution", shown_c, "", 5)
show("linear coupling, full solution (formula 1)", shown_linear, "", 5)
show("symmetric foundation, lowest half-mode stiffness at alpha=1",
     symmetric_stiffness)
show("threshold alpha, first order", alpha_first)
show("threshold alpha, second order", alpha_second)
show("threshold alpha, one-harmonic closure", alpha_closure)
show("threshold alpha, full", alpha_c)
show("cos(x/2) stiffness at threshold", cos_stiffness_c)
for n, value in modulation.items():
    show(f"modulation threshold alpha, {n} wrinkles", value)
show("modulation formula, 20 wrinkles", modulation_formula)
show("sheet modulus", E_sheet / 1e9, "GPa")
show("sheet Poisson ratio", nu_sheet)
show("sheet thickness h", h * 1e3, "mm")
show("foam modulus", M_foam / 1e6, "MPa")
show("foam thickness H", H * 1e3, "mm")
show("foam plateau strain", plateau_strain * 100, "%")
show("bending stiffness B", B, "N m")
show("foundation stiffness K", K, "N/m^3")
show("length ell", ell * 1e3, "mm")
show("deflection unit W", W * 1e3, "mm")
show("stretching parameter kappa", kappa)
show("wavelength", 2 * np.pi * ell * 1e3, "mm")
show("onset force", 2 * force_unit / 1e3, "N/mm")
show("force at doubling", P_crit * force_unit / 1e3, "N/mm")
show("onset compression", 2 / kappa * strain_unit * 1e6, "microstrain")
show("doubling compression", e_crit * strain_unit * 1e6, "microstrain")
show("doubling / onset compression", e_crit * kappa / 2)
show("amplitude at doubling", amplitude * 1e3, "mm")
show("descent below: compression / threshold", e_low / e_crit)
show("descent below: final half-mode amplitude / W",
     half_amplitude(end_low), "", 2)
show("descent above: compression / threshold", e_high / e_crit)
show("descent above: half-mode amplitude", half_amplitude(end_high) * W * 1e3, "mm")
show("descent above: trough 1 deflection", end_high[NX // 4] * W * 1e3, "mm")
show("descent above: trough 2 deflection", end_high[3 * NX // 4] * W * 1e3, "mm")
show("descent above: energy drop / (K W^2)", energy_drop)
for ratio, value in branch:
    show(f"half-mode amplitude / W at {ratio:.2f} of threshold", value, "", 3)
show("foam thickness / ell", thin)
show("half-mode gap with finite foam layer (local model 0.5625)", layer_gap)
show("largest foam compression at threshold", -w_crit.min() * W / H * 100, "%")
show("squared slope (A/ell)^2", (amplitude / ell)**2, "", 2)
show("mid-plane offset ratio h/(2 ell)", h / (2 * ell), "", 2)
show("membrane stress", membrane_stress / 1e6, "MPa", 3)
show("largest bending stress", bending_stress / 1e6, "MPa", 3)
show("sheet weight / foundation pressure K A",
     density * constants.g * h / (K * amplitude), "", 2)
print("finished without a failed check")
```

Printed output:

```
beta: 0.3333
Landau coefficient Gamma: -0.8056
coefficient c, formula: -0.93861
coefficient c, full solution: -0.93806
linear coupling, full solution (formula 1): 0.99969
symmetric foundation, lowest half-mode stiffness at alpha=1: 0.8949
threshold alpha, first order: 0.5625
threshold alpha, second order: 0.407
threshold alpha, one-harmonic closure: 0.482
threshold alpha, full: 0.4856
cos(x/2) stiffness at threshold: 0.8067
modulation threshold alpha, 4 wrinkles: 0.3458
modulation threshold alpha, 8 wrinkles: 0.1901
modulation threshold alpha, 20 wrinkles: 0.07832
modulation formula, 20 wrinkles: 0.07878
sheet modulus: 70 GPa
sheet Poisson ratio: 0.33
sheet thickness h: 0.2 mm
foam modulus: 0.1 MPa
foam thickness H: 2 mm
foam plateau strain: 10 %
bending stiffness B: 0.05237 N m
foundation stiffness K: 5e+07 N/m^3
length ell: 5.689 mm
deflection unit W: 0.2 mm
stretching parameter kappa: 12
wavelength: 35.74 mm
onset force: 3.236 N/mm
force at doubling: 2.961 N/mm
onset compression: 206 microstrain
doubling compression: 261.5 microstrain
doubling / onset compression: 1.269
amplitude at doubling: 0.09713 mm
descent below: compression / threshold: 0.945
descent below: final half-mode amplitude / W: 1.5e-10
descent above: compression / threshold: 1.063
descent above: half-mode amplitude: 0.07884 mm
descent above: trough 1 deflection: -0.05735 mm
descent above: trough 2 deflection: -0.2407 mm
descent above: energy drop / (K W^2): 0.001046
half-mode amplitude / W at 1.02 of threshold: 0.241
half-mode amplitude / W at 0.98 of threshold: 4.57e-10
foam thickness / ell: 0.3516
half-mode gap with finite foam layer (local model 0.5625): 0.5625
largest foam compression at threshold: 6.131 %
squared slope (A/ell)^2: 0.00029
mid-plane offset ratio h/(2 ell): 0.018
membrane stress: 14.8 MPa
largest bending stress: 25.7 MPa
sheet weight / foundation pressure K A: 0.0011
finished without a failed check
```
